# Which ionic structure wins: B3, B1 or B2?

In the Born–Landé model, the repulsion exponent $n$ decides the contest between the zincblende (B3), rock-salt (B1) and caesium-chloride (B2) structures through two thresholds at zero pressure and two others in the high-pressure limit. At each **Predict** prompt, stop and write down your answer before reading on.

## 1. Premises and conventions

- The crystal is a static lattice of equal numbers of ions with charges $+e$ and $-e$. Vibrations are left out, so the favoured structure at pressure $P\ge 0$ is the one with the lowest enthalpy $H=E+PV$.
- $E$, $V$ and $H$ are counted per ion pair. The zero of energy is the set of separated ions at rest.
- $r$ is the distance between nearest neighbours, which have opposite charge, and $q^2=e^2/(4\pi\varepsilon_0)$.
- Each of the $z$ nearest-neighbour bonds per ion pair costs $b/r^n$, with $b>0$ and $n>1$. Other repulsion is left out.
- The constants $b$ and $n$ are the same in all three structures.

The energy is therefore

$$E(r)=-\frac{\alpha q^2}{r}+\frac{z\,b}{r^n},$$

where the Madelung constant $\alpha$ is the Coulomb lattice sum referred to $r$.

The volume is $V=c\,r^3$. To find $c$, relate the cubic cell edge $a$ to $r$:

- B1: $a=2r$ with four pairs per cell, so $c=(2)^3/4=2$.
- B2: $r$ is half the body diagonal, so $a=2r/\sqrt3$. With one pair per cell, $c=8/(3\sqrt3)$.
- B3: $r$ is a quarter of the body diagonal, so $a=4r/\sqrt3$. With four pairs per cell, $c=16/(3\sqrt3)$.

| Structure | $z$ | $\alpha$ | $c$ |
|---|---|---|---|
| B3 | 4 | 1.638055 | 3.079 |
| B1 | 6 | 1.747565 | 2.00 |
| B2 | 8 | 1.762675 | 1.540 |

**Predict:** going down the table, which change lowers the energy at fixed $r$, and which raises it?

The growing $\alpha$ lowers it, and the growing $z$ raises it. The exponent $n$ will settle the balance.

## 2. There is one minimum

At pressure $P$ the enthalpy is $H(r)=E(r)+Pc\,r^3$. Differentiate and multiply by $r^{n+1}$:

$$r^{n+1}\frac{dH}{dr}=\alpha q^2 r^{n-1}-n z b+3Pc\,r^{n+3}.$$

Since $n>1$, the right side rises steadily with $r$. It starts at $-nzb<0$ and grows without bound. It therefore vanishes at one value of $r$, where $H$ passes from falling to rising. That point is the minimum for every $P\ge0$.

## 3. Zero pressure

Set $P=0$. The condition above gives

$$r_0^{\,n-1}=\frac{n z b}{\alpha q^2}.$$

**Predict:** what fraction of the Coulomb energy does the repulsion cancel at $r_0$?

From the condition, $zb/r_0^{\,n}=\alpha q^2/(n r_0)$, so the fraction is $1/n$. Hence

$$E_0=-\frac{\alpha q^2}{r_0}\left(1-\frac1n\right).$$

Now insert $1/r_0=\left(\alpha q^2/(nzb)\right)^{1/(n-1)}$ and collect the powers:

$$E_0=-\left(1-\frac1n\right)\left(\frac{q^{2n}}{n b}\right)^{1/(n-1)}\alpha^{\,n/(n-1)}\,z^{-1/(n-1)}.$$

The factors in front of $\alpha$ and $z$ are common to the three structures. The energy is negative, so the lowest one has the largest $\alpha^{n/(n-1)}z^{-1/(n-1)}$. Raising this to the positive power $n-1$ preserves the order. The winner has the largest

$$M=\frac{\alpha^n}{z}.$$

**Predict:** does a large $n$ favour many neighbours or few?

B2 beats B1 when $(\alpha_{B2}/\alpha_{B1})^n>8/6$. The ratio of Madelung constants exceeds 1, so its logarithm is positive and we may divide by it:

$$n>n_{21}=\frac{\ln(8/6)}{\ln(\alpha_{B2}/\alpha_{B1})}.$$

Numerically, $n_{21}$ = 33.4. In the same way, B1 beats B3 when

$$n>n_{13}=\frac{\ln(6/4)}{\ln(\alpha_{B1}/\alpha_{B3})},$$

and $n_{13}$ = 6.27. A large $n$ thus favours many neighbours.

Because $n_{13}<n_{21}$, the two pair comparisons identify the lowest structure in each range:

- For $n<n_{13}$, B3 beats B1 and B1 beats B2, so B3 is lowest.
- For $n_{13}<n<n_{21}$, B1 beats both others.
- For $n>n_{21}$, B2 beats B1 and B1 beats B3, so B2 is lowest.

## 4. High pressure

Compression makes $r$ small. **Predict:** which of the three terms in $H$ drops out as $P\to\infty$?

To find out, measure length in a unit that follows the pressure. Put $r=\lambda s$ with $\lambda=(b/P)^{1/(n+3)}$. Then $b/\lambda^n=P\lambda^3$, and the enthalpy becomes

$$H=P\lambda^3\left[\frac{z}{s^n}+c\,s^3-\epsilon\,\frac{\alpha}{s}\right],\qquad \epsilon=\frac{q^2}{P\lambda^4}=q^2\,b^{-4/(n+3)}\,P^{-(n-1)/(n+3)}.$$

For $n>1$ the exponent of $P$ in $\epsilon$ is negative, so $\epsilon\to0$. The Coulomb term drops out relative to the other two.

The minimum of the bracket must also approach the minimum without that term. Its position obeys

$$3c\,s^{n+3}+\epsilon\alpha\,s^{n-1}=nz.$$

The left side rises steadily with $s$ and is continuous in $\epsilon$, so the root moves continuously to its value at $\epsilon=0$:

$$s_0^{\,n+3}=\frac{nz}{3c}.$$

**Predict:** at $s_0$, how is the repulsive term related to the volume term?

The condition gives $z/s_0^{\,n}=(3/n)\,c\,s_0^3$. The bracket therefore tends to $(1+3/n)\,c\,s_0^3$. With $s_0$ inserted, the leading enthalpy is

$$H_0=P\lambda^3\left(1+\frac3n\right)\left(\frac n3\right)^{3/(n+3)}z^{3/(n+3)}\,c^{\,n/(n+3)}.$$

This time the energy scale is positive and the smallest value wins. After raising to the positive power $n+3$, the quantity to compare is

$$W=z^3c^n.$$

B2 beats B1 when $8^3c_{B2}^{\,n}<6^3c_{B1}^{\,n}$. Since $c_{B1}/c_{B2}=3\sqrt3/4>1$, this means

$$n>n^{P}_{21}=\frac{3\ln(8/6)}{\ln(3\sqrt3/4)}.$$

The value is $n^{P}_{21}$ = 3.30. For B1 against B3, the ratio $c_{B3}/c_{B1}=8/(3\sqrt3)$ gives

$$n>n^{P}_{13}=\frac{3\ln(6/4)}{\ln\left(8/(3\sqrt3)\right)},$$

with $n^{P}_{13}$ = 2.82. This second threshold is the lower one. So for $n>n^{P}_{21}$, B2 beats B1 and B1 beats B3 at sufficiently high pressure.

**Predict:** what must happen between B1 and B2 if $n^{P}_{21}<n<n_{21}$?

At $P=0$ the difference $H_{B2}-H_{B1}$ is positive, and at sufficiently high pressure it is negative. Each minimum enthalpy varies continuously with $P$, because the root in Section 2 does. The difference must therefore vanish at some positive pressure.

## 5. Getting $n$ from the bulk modulus

To place a crystal on the scale of exponents, use $B=V\,d^2E/dV^2$ at $P=0$. From $dV=3cr^2\,dr$ and $E'(r_0)=0$,

$$B=c\,r_0^3\,\frac{E''(r_0)}{9c^2r_0^4}=\frac{E''(r_0)}{9c\,r_0}.$$

The second derivative is

$$E''(r_0)=-\frac{2\alpha q^2}{r_0^3}+\frac{n(n+1)zb}{r_0^{\,n+2}}=\frac{(n-1)\,\alpha q^2}{r_0^3},$$

where the last step uses $nzb=\alpha q^2r_0^{\,n-1}$. Solving for the exponent gives

$$n=1+\frac{9c\,r_0^4\,B}{\alpha q^2}.$$

## 6. Numerical illustration: CsCl

Take CsCl in the B2 structure. The compiled lattice constant is 4.123 Å (300 K; listed by Wikipedia). The compiled elastic constants are $C_{11}$ = 36.4 GPa and $C_{12}$ = 8.8 GPa (temperature not stated; listed by Zhong-Li Liu 2023). We treat them as values of the static lattice at zero pressure.

For a cubic crystal $B=(C_{11}+2C_{12})/3$, which gives 18.0 GPa. The neighbour distance is $r_0=\sqrt3\,a/2$ = 3.571 Å. With $c$ and $\alpha$ of B2, Section 5 yields

$n$ = 11.0.

**Predict:** which structure does the model choose at zero pressure?

The exponent lies between $n_{13}$ and $n_{21}$, so the model chooses B1, although the data used to fit it belong to B2.

To see the energies, set $A=\alpha_{B2}q^2/r_0$, $x=r/r_0$ and $p=Pr_0^3/A$. Since $z_{B2}b=\alpha_{B2}q^2r_0^{\,n-1}/n$, structure $i$ has

$$H_i=A\left[-\frac{\alpha_i}{\alpha_{B2}\,x}+\frac{z_i}{z_{B2}\,n\,x^n}+p\,c_i\,x^3\right].$$

Minimising over $x$ gives these enthalpies in eV per ion pair:

| Structure | $P=0$ | $P$ = 3 GPa |
|---|---|---|
| B3 | -6.389 | -4.409 |
| B1 | -6.587 | -5.129 |
| B2 | -6.460 | -5.230 |

At zero pressure B1 lies below B2 by 126 meV per pair. At 3 GPa B2 is lowest, so the model has a B1–B2 crossing between these pressures.

For the model to favour B2 over B1 at zero pressure with the same $r_0$, it would need $n>n_{21}$. By the formula for $B$, that requires a bulk modulus above 58.5 GPa, in place of 18.0 GPa. The premises of Section 1, taken together with these data, therefore cannot make B2 the favoured structure of CsCl at zero pressure.